\section*{Equivalence of a shifted $k$-point grid and a single-point supercell calculation, part 2}

A grid calculation in the primitive cell (vectors $\mathbf a_i$, reciprocal $\mathbf b_i$, volume $\Omega$, $M_i$ mesh points per axis) is compared with one in the supercell $N_i\mathbf a_i$ (superscript $S$, $N=N_1N_2N_3$, $N_iM_i$ mesh points) at $\mathbf K=\sum_is_i\mathbf B_i$, $\mathbf B_i=\mathbf b_i/N_i$. Units are Hartree atomic. The grid is
\begin{equation}
\mathbf k_l=\sum_i \frac{l_i+s_i}{N_i}\,\mathbf b_i ,\qquad l_i=0,\dots,N_i-1 ,
\label{grid}
\end{equation}
$\mathbf G$ is a primitive reciprocal vector, $\mathbf Q$ one of the cell in use ($\sum_im_i\mathbf B_i$ in the supercell), which has volume $\mathcal V$, $N_k$ points, $\mathcal N_e$ electrons and $\mathcal M$ mesh points $\mathbf r_j$. Plane waves $\mathbf q=\mathbf k+\mathbf Q$, $q^2/2\le E_{\rm cut}$, from one $\mathbf k_l$ form a class. Ions at $\boldsymbol\tau$ are Gaussian charges $Z_\tau$ of width $\sigma_\tau$ (density $\rho_{\rm ion}$) with real projectors $\beta_\tau$ (transform $\tilde\beta_\tau$, strength $D_\tau$). For density $n$, with $v_{xc}=e_{xc}'(n)$,
\begin{align}
H_{\mathbf q\mathbf q'}&=\tfrac12q^2\delta_{\mathbf q\mathbf q'}+V(\mathbf q-\mathbf q')+W_{\mathbf q\mathbf q'},\label{ham}\\
V(\mathbf Q)&=\frac{4\pi}{Q^2}\,[n(\mathbf Q)-\rho_{\rm ion}(\mathbf Q)]+v_{xc}(\mathbf Q),\label{pot}\\
W_{\mathbf q\mathbf q'}&=\frac1{\mathcal V}\sum_{\boldsymbol\tau}D_\tau\,\tilde\beta_\tau(\mathbf q)\tilde\beta^*_\tau(\mathbf q')\,e^{-i(\mathbf q-\mathbf q')\cdot\boldsymbol\tau}.\label{W}
\end{align}
without Coulomb part at $\mathbf Q=0$. Orbitals $\psi_\nu$ (coefficients $c_{\mathbf q\nu}$, energies $\varepsilon_\nu$) with occupations $f_\nu=f(\varepsilon_\nu-\mu)$, $f(x)=1/(e^{x/kT}+1)$, give $P_{\mathbf q\mathbf q'}=\sum_\nu f_\nu c_{\mathbf q\nu}c^*_{\mathbf q'\nu}$ and
\begin{equation}
\frac{2}{N_k}\sum_{\mathbf k}\operatorname{tr}P^{\mathbf k}=\mathcal N_e,\qquad
n_{\rm out}(\mathbf Q)=\frac{2}{N_k\mathcal V}\sum_{\mathbf k}\sum_{\mathbf q-\mathbf q'=\mathbf Q}P^{\mathbf k}_{\mathbf q\mathbf q'} .
\label{dens}
\end{equation}
\begin{align}
E_{\rm kin}+E_{\rm nl}&=\frac{2}{N_k}\sum_{\mathbf k}\operatorname{tr}\big[P^{\mathbf k}\,(\tfrac12q^2+W)\big],\label{ekin}\\
E_H+E_{\rm loc}+E_{\rm ion}&=\frac{\mathcal V}{2}\sum_{\mathbf Q\ne0}\frac{4\pi}{Q^2}\big|n(\mathbf Q)-\rho_{\rm ion}(\mathbf Q)\big|^2-\sum_{\boldsymbol\tau}\frac{Z_\tau^2}{2\sqrt\pi\,\sigma_\tau},\label{ees}\\
E_{xc}&=\frac{\mathcal V}{\mathcal M}\sum_j e_{xc}(n(\mathbf r_j)),\label{exc}
\end{align}
$F$ is their sum plus $-TS=\frac{2kT}{N_k}\sum_{\mathbf k}\operatorname{tr}[P\ln P+(1-P)\ln(1-P)]$. With spin, each factor 2 becomes a sum over channels $\sigma$.

Part (b): $\frac1{N_i}\sum_{t=0}^{N_i-1}e^{-2\pi im_it/N_i}$ is 1 if $N_i$ divides $m_i$, else 0. Parts (c), (d): for a periodically repeated input density,
\begin{equation}
H^S=\bigoplus_l H(\mathbf k_l).
\label{block}
\end{equation}
$P^S$ is likewise block diagonal, $\mu^S=\mu$, and self-consistent grid densities stay self-consistent. Part (e): for any block-diagonal $P^S$,
\begin{equation}
F^S[P^S]=N\,F[\{P^{\mathbf k_l}\}].
\label{FN}
\end{equation}

Models I and II use Slater exchange, Perdew--Wang correlation and $E_{\rm cut}=2.5$~Ha; their cells and ions are listed under Computed results. Model I has a $3\times2\times2$ grid, $s=(0.3,0.5,0.15)$, $M_i=10$ and $F=-1.325878299$~Ha; model II a $2\times1\times1$ grid and $M_i=12$.

\subsection*{(f) Fock exchange}

For a two-electron kernel $v(\mathbf Q)=v(-\mathbf Q)$ the exchange energy of the supercell is $E_x^S=-\mathcal V\sum_{\nu\nu'}f_\nu f_{\nu'}\sum_{\mathbf Q}v(\mathbf Q)|\rho_{\nu\nu'}(\mathbf Q)|^2$ with $\rho_{\nu\nu'}(\mathbf r)=\psi^*_\nu\psi_{\nu'}$; the prefactor is $-\tfrac12$ times two spin channels. Find the corresponding grid formula and the conditions it needs.

\paragraph{Solution.}
The pair coefficient is $\rho_{\nu\nu'}(\mathbf Q)=\mathcal V^{-1}\sum_{\mathbf q}c^*_{\mathbf q\nu}c_{\mathbf q+\mathbf Q,\nu'}$. Multiplying by its conjugate, with summation variable $\mathbf p$, and summing over $\nu,\nu'$ with the occupations gives
\begin{equation}
E^S_x=-\frac1{\mathcal V}\sum_{\mathbf Q}v(\mathbf Q)\sum_{\mathbf p\mathbf q}P_{\mathbf p\mathbf q}\,P_{\mathbf q+\mathbf Q,\mathbf p+\mathbf Q}.
\label{ExP}
\end{equation}
The energy depends on $P$ only, so the block eigenbasis may be used: $\psi_\nu=N^{-1/2}e^{i\mathbf k\cdot\mathbf r}u_{\nu\mathbf k}$, with $u$ periodic and normalised in $\Omega$. The product of an orbital at $\mathbf k$ and one at $\mathbf k'$ is $N^{-1}e^{i(\mathbf k'-\mathbf k)\cdot\mathbf r}u^*_{\nu\mathbf k}u_{\nu'\mathbf k'}$. Its components lie at $\mathbf Q=\mathbf G+\mathbf k'-\mathbf k$, where the shift has cancelled, and equal $N^{-1}\varrho(\mathbf G)$, with $\varrho$ the coefficients of $u^*_{\nu\mathbf k}u_{\nu'\mathbf k'}$. The factors combine as $N\Omega\cdot N^{-2}$, and division by $N$ gives per cell
\begin{equation}
\frac{E_x^S}{N}=-\frac{\Omega}{N^2}\sum_{\mathbf k\mathbf k'}\sum_{\nu\nu'}f_{\nu\mathbf k}f_{\nu'\mathbf k'}\sum_{\mathbf G}v(\mathbf G+\mathbf k'-\mathbf k)\,|\varrho(\mathbf G)|^2 ,
\end{equation}
the double sum over the grid with weights $1/N$ each.

The argument of $v$ vanishes only for $\mathbf k'=\mathbf k$, $\mathbf G=0$, which is the term $\mathbf Q=0$ of the supercell. Orthonormality gives $\rho_{\nu\nu'}(0)=\delta_{\nu\nu'}/\mathcal V$, so the term is $-v(0)\sum_\nu f_\nu^2/\mathcal V$. For $\operatorname{erfc}(\omega r)/r$ the kernel $4\pi(1-e^{-Q^2/4\omega^2})/Q^2$ has the finite limit $\pi/\omega^2$. For the bare kernel $v(0)$ is a prescription, and the equivalence requires the same value in both calculations. The mesh must also hold the pair products without aliasing. The index difference obeys $|g_i-g_i'|<2\sqrt{2E_{\rm cut}}\,|\mathbf a_i|/2\pi+1$, because $|\mathbf q-\mathbf q'|\le2\sqrt{2E_{\rm cut}}$ and $|l_i-l'_i|/N_i<1$. For the longest vector of model I, $|\mathbf a_3|=5.06$ bohr, the bound is $3.6+1$, so the index is at most 4 and fits a mesh of 10.

Varying \eqref{ExP} and using $v(\mathbf Q)=v(-\mathbf Q)$ gives $\delta E_x^S=2\sum X_{\mathbf q\mathbf p}\,\delta P_{\mathbf p\mathbf q}$ with $X_{\mathbf q\mathbf p}=-\mathcal V^{-1}\sum_{\mathbf Q}v(\mathbf Q)P_{\mathbf q+\mathbf Q,\mathbf p+\mathbf Q}$. For block-diagonal $P$ this vanishes unless $\mathbf q-\mathbf p$ is a $\mathbf G$, so parts (c)--(e) extend to hybrid functionals, with the condition of a periodic density replaced by that of a block-diagonal $P$. The program tests the energy formula on the converged local-density orbitals of model I and does not iterate a hybrid: grid and supercell$/12$ both give $-0.31600570$~Ha for $\omega=0.3$ bohr$^{-1}$ and $-0.36929824$~Ha for the bare kernel with $v(0)=0$.

\subsection*{(g) Which shifts are equivalent}

Compare the calculations with shifts $s$, $s+\lambda$ for integer $\lambda_i$, and $-s$. Find the shift of the Monkhorst--Pack points $u_r=(2r-N_i-1)/2N_i$, $r=1,\dots,N_i$. Determine which supercell point belongs to the grid $\sum_i(l_i/N_i+s_i)\mathbf b_i$.

\paragraph{Solution.}
For $s+\lambda$ the point is $\mathbf K+\sum_i\lambda_i\mathbf B_i$, and the set $\{\mathbf K+\mathbf Q\}$ is unchanged. All matrices depend only on the vectors $\mathbf q$, so the calculation is the same up to labels.

For $-s$ the basis is $\{-\mathbf q\}$. A real potential has $V(-\mathbf Q)=V(\mathbf Q)^*$, and a real $\beta$ has $\tilde\beta(-\mathbf q)=\tilde\beta(\mathbf q)^*$, so \eqref{ham} and \eqref{W} give $H'_{-\mathbf q,-\mathbf q'}=H^*_{\mathbf q\mathbf q'}$ for the same input density. The eigenvalues and $\mu$ are the same, the eigenvectors are conjugated, and $P'_{-\mathbf q',-\mathbf q}=P^*_{\mathbf q'\mathbf q}=P_{\mathbf q\mathbf q'}$ by hermiticity. This element enters $n'$ at $(-\mathbf q')-(-\mathbf q)=\mathbf q-\mathbf q'$, where $P_{\mathbf q\mathbf q'}$ enters $n$. The densities are equal, and so are the traces \eqref{ekin}, since a real trace is unchanged by conjugating all matrices. The argument needs a real Hamiltonian in each spin channel; it fails with a vector potential, or with spin--orbit coupling in a magnetised state. In model I the grids with $s+(1,0,-1)$ and with $-s$ both give $F=-1.325878299$~Ha.

For the Monkhorst--Pack points, $u_r=[(r-1)+(1-N_i)/2]/N_i$, which is \eqref{grid} with $l_i=r-1$ and $s_i=(1-N_i)/2$. This is an integer for odd $N_i$, equivalent to $s_i=0$, and a half-integer for even $N_i$, equivalent to $s_i=\tfrac12$, an antiperiodic boundary condition across the supercell. The program asserts equality of the point sets modulo 1 for $N_i=1$ to 8.

The last grid is $\sum_i(l_i+N_is_i)\mathbf b_i/N_i$, whose shift is $N_is_i$. It belongs to the supercell point $\sum_iN_is_i\mathbf B_i$, and its plane-wave set agrees with that of shift $s$ only if all $(N_i-1)s_i$ are integers. In model I, $N_is_i=(0.9,1.0,0.3)$, and $F=-1.291098$~Ha, which lies $1.325878-1.291098=0.034780$~Ha above the supercell value at $s$, or $2.6\%$ of $|F|$. The same number shows that this twelve-point sampling depends strongly on the shift: the equivalence links two calculations that share the same sampling error and does not reduce it.

\subsection*{(h) Occupation rules}

(i) For a fixed Hamiltonian, compare filling the lowest $n_b$ bands at every grid point with filling the lowest $n_bN$ levels of the supercell. (ii) Two orbitals $\psi_0,\psi_1$ of different classes are degenerate. What happens to the density if $\psi_\pm=(\psi_0\pm\psi_1)/\sqrt2$ are occupied unequally?

\paragraph{Solution.}
(i) Let $\Delta=\min_l\varepsilon_{n_b+1,l}-\max_l\varepsilon_{n_b,l}$ be the gap on the grid, and let $\delta$ be the sum of the $n_bN$ eigenvalues chosen band by band minus the sum of the lowest $n_bN$ eigenvalues of the union. The second sum is the smallest possible over sets of that size, so $\delta\ge0$. If $\Delta\ge0$, every chosen level lies at or below every unchosen one, the chosen set is a lowest set, and $\delta=0$. If $\Delta<0$, exchanging the highest chosen level for the lowest unchosen one gives a set of the same size whose sum is lower by $|\Delta|$, and the minimum is no higher than that, so $\delta\ge|\Delta|$. Fixed band filling at each $\mathbf k$ matches the supercell only when the bands do not overlap on the grid.

In the converged spectrum of model I all four cases examined overlap. The pairs $(\Delta,\delta)$ in Ha are $(-0.088,0.114)$, $(-0.110,0.178)$, $(-0.147,0.276)$ and $(-0.169,0.393)$ for $n_b=1$ to 4, each $\delta$ above its lower bound. Here $\delta$ is a plain sum over the twelve points; for $n_b=2$ the band energy per cell differs by $2\times0.178/12=0.030$~Ha. In the nonmagnetic spectrum of model II with $s=(0,\tfrac14,\tfrac14)$ and $n_b=1$, $\Delta=+0.140$~Ha and $\delta=9\times10^{-14}$~Ha.

(ii) Expanding the squares,
\begin{equation}
2f_+|\psi_+|^2+2f_-|\psi_-|^2=(f_++f_-)\big(|\psi_0|^2+|\psi_1|^2\big)+2(f_+-f_-)\operatorname{Re}(\psi_0^*\psi_1).
\end{equation}
The last term has components at differences between two classes, which are not $\mathbf G$ vectors, and it cancels whenever $f_+=f_-$. For unequal occupations it survives unless $\psi_0^*\psi_1$ is purely imaginary everywhere, as happens when one orbital is real and the other imaginary. Since the relative phase of the two orbitals is free, only $f_+=f_-$ removes the term for every choice of phase. An occupation that is a function of the eigenvalue guarantees $f_+=f_-$. Integer filling at $T=0$ of a partly filled degenerate level does not, since $\mu$ then leaves the choice of orbitals open.

Model II with $s=(\tfrac12,\tfrac14,\tfrac14)$ has grid points with $\mathbf b_1$ components $\tfrac14$ and $\tfrac34\equiv-\tfrac14$, which the mirror $x\to-x$ exchanges. One supercell diagonalisation in the repeated grid density gives a lowest pair split by $2.5\times10^{-16}$~Ha. Two electrons share two levels, so $f=0.50000$ for both, and the largest non-$\mathbf G$ density coefficient is $4.7\times10^{-19}$ bohr$^{-3}$. Placing both electrons in one mixture, with the relative phase for which the effect is largest, makes it $1.73\times10^{-3}$ bohr$^{-3}$, which is $0.78$ of the mean density $1/448=2.23\times10^{-3}$ bohr$^{-3}$; other phases give smaller values.

\subsection*{(i) Mesh and point-group symmetrisation}

(i) What does \eqref{exc} give for a periodic density when the supercell mesh has $L_i$ points that are not multiples of $N_i$? (ii) To which calculation does a grid calculation correspond when its density is averaged over the point group of the crystal?

\paragraph{Solution.}
(i) Let $\hat e(g)$ be the exact Fourier coefficients of the periodic function $e_{xc}(n(\mathbf r))$, located at supercell indices $m_i=N_ig_i$. By the geometric sum of part (b), the average of $e^{2\pi i m_iJ_i/L_i}$ over $J_i=0,\dots,L_i-1$ is 1 if $L_i$ divides $m_i$ and 0 otherwise, so
\begin{equation}
\frac{E^S_{xc}}{N}=\Omega\sum_{g:\ L_i\,|\,N_ig_i}\hat e(g).
\end{equation}
The term $g=0$ is the exact integral and the others are aliasing errors. For $L_i=N_iM_i$ the condition is $M_i\,|\,g_i$, the aliasing set of the primitive mesh, so both calculations make the same error. For $L_i$ coprime to $N_i$ it is $L_i\,|\,g_i$, the aliasing set of a primitive mesh of $L_i$ points. For the potential, mesh coefficients identify $m_i$ with $m_i+L_i$; this preserves the remainder modulo $N_i$ only when $N_i$ divides $L_i$, so an incommensurate mesh also admits off-block elements of the size of the aliased coefficients.

With the density of model I sampled on deliberately coarse meshes, the primitive mesh $(4,4,4)$ and the supercell mesh $(12,8,8)$ both give $-0.82266500$~Ha per cell. The mesh $(11,7,7)$, although coarser than $(12,8,8)$, acts in the energy sum as a primitive mesh $(11,7,7)$ and gives $-0.82270473$~Ha. It differs from the $(4,4,4)$ value by $4.0\times10^{-5}$~Ha, which is $5\times10^{-5}$ of $|E_{xc}|$, and from the $M_i=10$ value $-0.822704705$~Ha only in the eighth decimal.

(ii) Let $\mathcal S$ be a point operation of the crystal (without fractional translation, for brevity) that maps the mesh to itself, and let the input density be invariant under it. Then $H$ commutes with $\psi(\mathbf r)\mapsto\psi(\mathcal S^{-1}\mathbf r)$. Since $\mathbf q\cdot\mathcal S^{-1}\mathbf r=\mathcal S\mathbf q\cdot\mathbf r$ and $|\mathcal S\mathbf q|=|\mathbf q|$, an eigenfunction at $\mathbf k$ is mapped to an eigenfunction at $\mathcal S\mathbf k$, within the cutoff and with the same eigenvalue. The rotated output density $n_{\rm out}(\mathcal S^{-1}\mathbf r)$ is therefore the output of the rotated grid, with the same $\mu$. The symmetrised calculation is the unsymmetrised calculation on the collection of all rotated grids with equal weights. For a real Hamiltonian $H(-\mathbf k)=H(\mathbf k)^*$ up to labels, so $\mathbf k$ and $-\mathbf k$ are equivalent point by point. The symmetrised calculation coincides with the single point $\mathbf K$ when each rotated grid becomes the original one after adding $\mathbf G$ vectors and replacing any of its individual points $\mathbf k$ by $-\mathbf k$; otherwise it samples further points.

In model II with $s=(0,\tfrac14,\tfrac14)$ the mirror $x\to-x$ maps the $\mathbf b_1$ components $0$ and $\tfrac12$ to $0$ and $-\tfrac12\equiv\tfrac12$, and the density is mirror symmetric to $1.2\times10^{-17}$ bohr$^{-3}$. The mirror $y\to-y$ sends the two grid points to $(0,-\tfrac14,\tfrac14)$ and $(\tfrac12,-\tfrac14,\tfrac14)$, and neither equals a point of the original grid or the negative of one modulo integers. The density differs from its image by up to $2.37\times10^{-4}$ bohr$^{-3}$, about $11\%$ of the mean density, so averaging over this mirror would change it.

\subsection*{(j) The lowest solution}

Regard $F^S$ as a function of Hermitian matrices $P$ with eigenvalues in $[0,1]$ and fixed trace. Find its stationary points, compare the minima of the two calculations, and decide when they must agree.

\paragraph{Solution.}
Take a mesh without aliasing of the density. From \eqref{ees}, $\delta(E_H+E_{\rm loc})=\mathcal V\sum_{\mathbf Q\ne0}(4\pi/Q^2)(n-\rho_{\rm ion})^*\delta n$, which is real because the terms at $\pm\mathbf Q$ are conjugate. From \eqref{exc}, $\delta E_{xc}=(\mathcal V/\mathcal M)\sum_jv_{xc}\,\delta n=\mathcal V\sum_{\mathbf Q}v^*_{xc}(\mathbf Q)\delta n(\mathbf Q)$. Their sum is $\mathcal V\sum V^*(\mathbf Q)\,\delta n(\mathbf Q)$, and \eqref{dens} turns it into $2\sum V(\mathbf q'-\mathbf q)\,\delta P_{\mathbf q\mathbf q'}=2\operatorname{tr}(V\delta P)$. For $\phi(x)=x\ln x+(1-x)\ln(1-x)$ first-order perturbation of the eigenvalues of $P$ gives $\delta\operatorname{tr}\phi(P)=\operatorname{tr}[\phi'(P)\delta P]$ with $\phi'(x)=\ln[x/(1-x)]$. With a multiplier $\mu$ for the trace,
\begin{equation}
\delta\big(F^S-2\mu\operatorname{tr}P\big)=2\operatorname{tr}\Big[\Big(H-\mu+kT\ln\frac{P}{1-P}\Big)\delta P\Big].
\end{equation}
This vanishes for all Hermitian $\delta P$ when $P/(1-P)=e^{-(H-\mu)/kT}$, that is $P=f(H-\mu)$ with $H$ built from the density of $P$. The stationary points are the self-consistent solutions.

Block-diagonal matrices are a subset of the admissible ones, and on this subset \eqref{FN} holds. A minimum over a set cannot exceed the minimum over a subset, so
\begin{equation}
\frac1N\min F^S\le\min F_{\rm grid}.
\end{equation}
The grid calculation is the supercell calculation constrained to primitive periodicity.

Equality is guaranteed when $F^S$ is strictly convex, as it is for $T>0$ without the exchange-correlation term. The kinetic, nonlocal and local terms are linear in $P$, and $E_H$ is a sum of squared moduli of linear functions with positive weights, hence convex. For the entropy, let $|e_i\rangle$ be eigenvectors of $\bar P=(P_1+P_2)/2$. Convexity of $\phi$ gives $\operatorname{tr}\phi(\bar P)=\sum_i\phi(\langle e_i|\bar P|e_i\rangle)\le\tfrac12\sum_i\sum_{a=1,2}\phi(\langle e_i|P_a|e_i\rangle)$. Each $\langle e_i|P_a|e_i\rangle$ is a weighted mean of eigenvalues of $P_a$, so Jensen's inequality bounds its $\phi$ by $\langle e_i|\phi(P_a)|e_i\rangle$, whose sum over $i$ is $\operatorname{tr}\phi(P_a)$. Since $\phi''>0$, equality throughout requires the $e_i$ to be eigenvectors of both $P_a$ with equal eigenvalues, that is $P_1=P_2$. A strictly convex function on a convex set has at most one stationary point, and a stationary point, if there is one, is the minimum. The continuous function $F_{\rm grid}$ attains its minimum on its closed and bounded set of matrices. That minimum has no eigenvalue equal to 0 or 1, because $\phi'$ diverges there: a small step towards the interior lowers the entropy term with infinite slope, while the other terms change with finite slope. The grid minimum is therefore a stationary point, that is a self-consistent grid solution. Its periodic repetition is a stationary point of $F^S$ by part (d), hence the supercell minimum, and \eqref{FN} turns the inequality into an equality. The local-density exchange energy density, proportional to $-n^{4/3}$, is concave, and with it the guarantee is lost.

Model II with $s=(0,\tfrac14,\tfrac14)$, bases of $84+82=166$ plane waves and spin polarisation allowed shows the consequence. The nonmagnetic solution has $F=-0.3402434$~Ha per cell on the grid and in the supercell, and the ferromagnetic solution has $-0.3383297$~Ha in both. Starting the supercell with opposite spins on its two ions leads to a third self-consistent solution with $F^S/2=-0.3439960$~Ha. Its magnetisation $m=n_\uparrow-n_\downarrow$ has $\int|m|=0.79$ electrons per cell and a largest non-$\mathbf G$ coefficient of $1.52\times10^{-3}$ bohr$^{-3}$. Such coefficients enter $v_{xc,\sigma}$ and give $H^S$ elements between the two classes, so \eqref{block} fails and the state has no counterpart on the grid. Its energy relative to the two periodic solutions is
\begin{align}
-0.3439960+0.3402434&=-0.003753\ \text{Ha}=-0.102\ \text{eV},\\
-0.3439960+0.3383297&=-0.005666\ \text{Ha}=-0.154\ \text{eV}
\end{align}
per primitive cell, within this model and the local-spin-density approximation. The antiferromagnetic value is an upper bound on the supercell minimum, and it lies below both grid solutions that were found; no systematic search for other periodic solutions was made.

\section*{Computed results}
\begin{verbatim}
Model I: a1,a2,a3 = [[4.6, 0.0, 0.0], [0.8, 4.4, 0.0], [0.5, 0.6, 5.0]] bohr
ions Z=2 at (.1,.2,.15), Z=1 at (.6,.55,.7); sigma 0.8 bohr; D 0.6 Ha, rp 0.7 bohr on Z=2
Ecut 2.5 Ha, kT 0.02 Ha, grid (3, 2, 2), s [0.3, 0.5, 0.15], meshes (10, 10, 10) (30, 20, 20)
volumes 101.20 and 1214.40 bohr^3; K = [0.13659, 0.33216, 0.04073] 1/bohr
plane waves per k: [19, 20, 22, 20, 16, 20, 19, 21, 20, 21, 17, 17] sum 232 supercell 232
SCF iterations grid 11, supercell 20
max nonperiodic n(Q): start 4.45e-03, converged 2.9e-13 1/bohr^3
H: block difference 4.4e-12, off-block 3.6e-12, eigenvalues 5.2e-12 Ha
mu grid 0.129427890, supercell 0.129427890 Ha; max density diff 3.3e-12 1/bohr^3
lowest 4 levels (Ha): [-0.210488, -0.188889, -0.171546, -0.144203]
kinetic   grid 0.838502771  supercell 10.06203325  /12 0.838502771 Ha
nonlocal  grid 0.147901431  supercell 1.77481717  /12 0.147901431 Ha
local     grid 0.008368834  supercell 0.10042601  /12 0.008368834 Ha
Hartree   grid 0.004121349  supercell 0.04945619  /12 0.004121349 Ha
xc        grid -0.822704705  supercell -9.87245646  /12 -0.822704705 Ha
ion-ion   grid -1.488709522  supercell -17.86451426  /12 -1.488709522 Ha
-TS       grid -0.013358457  supercell -0.16030148  /12 -0.013358457 Ha
F grid -1.325878299, supercell -15.91053959, /12 -1.325878299 Ha = -36.078987 eV
Fock erfc(omega 0.3/bohr): grid -0.31600570, supercell/12 -0.31600570 Ha
Fock bare, q=0 dropped: grid -0.36929824, supercell/12 -0.36929824 Ha
F grid with shift s+(1,0,-1): -1.325878299 Ha
F grid with shift -s: -1.325878299 Ha
F grid shifted by s in units of b: -1.291098397 Ha, minus supercell/12 0.034780 Ha
Exc per cell, mesh 4,4,4: -0.82266500; 12,8,8: -0.82266500; 11,7,7: -0.82270473 Ha
1 bands per k: gap on grid -0.08846 Ha, band sum minus global filling 0.114201 Ha
2 bands per k: gap on grid -0.11026 Ha, band sum minus global filling 0.178095 Ha
3 bands per k: gap on grid -0.14665 Ha, band sum minus global filling 0.276068 Ha
4 bands per k: gap on grid -0.16930 Ha, band sum minus global filling 0.392925 Ha
Model II: cell 7x8x8 bohr, Z=1, sigma 0.6 bohr, kT 0.005 Ha, grid (2, 1, 1), s [0.0, 0.25, 0.25]
plane waves per k [84, 82] supercell 166 meshes (12, 12, 12) (24, 12, 12)
F nonmagnetic: grid -0.3402434, supercell/2 -0.3402434 Ha
F ferromagnetic: grid -0.3383297, supercell/2 -0.3383297 Ha
F antiferromagnetic supercell/2 -0.3439960 Ha
AFM - NM per cell -0.003753 Ha = -0.1021 eV
AFM - FM per cell -0.005666 Ha = -0.1542 eV
AFM int|m| per cell 0.7900 electrons, max nonperiodic m(Q) 1.52e-03 1/bohr^3
NM, 1 band per k: gap on grid 0.14014 Ha, band sum difference 9.0e-14 Ha
NM density minus mirror image: y (grid not invariant) 2.37e-04, x (invariant) 1.2e-17 1/bohr^3
s [0.5, 0.25, 0.25]: folded pair split 2.5e-16 Ha, f = 0.50000, 0.50000
max nonperiodic n(Q): Fermi filling 4.7e-19, one mixture doubly filled 1.73e-03 1/bohr^3
\end{verbatim}
